**Baliga's high-frequency figure of merit: numerical tests and a worked example**

The program tests $f_B=1/(RC)=\mu E_c^2\sqrt{V_G}/(2V_B^{3/2})$ for a uniformly doped drift layer with a triangular field at breakdown. Here $R$ is the specific drift resistance, $C$ the differential gate depletion capacitance per area, $\mu$ the mobility, $E_c$ the critical field, $V_B$ the breakdown voltage and $V_G$ the gate reverse bias. It integrates the blocking field to find doping and thickness, and solves the nonlinear Poisson equation with mobile electrons to find the capacitance. For three parameter sets it asserts agreement with the formula within 0.5%; the printed ratios are 0.9987, 0.9974 and 0.9994. It also asserts the gate charging losses, the optimum device area, the two punch-through optima and the scaling for an ionization coefficient proportional to $E^7$. The example, with rough values in the regime of 4H-SiC, gives $f_B=2.14\times10^{11}$ s$^{-1}$ at 1200 V and 10 V gate bias. With rough estimates of heating, series resistance and built-in potential, the figure falls to about 0.31 of this value.

## Verification by program

```python
# Result under test: Baliga's high-frequency figure of merit
#   f_B = 1/(R C) = mu Ec^2 sqrt(VG) / (2 VB^1.5)
# R : specific resistance of a uniformly doped drift layer (ohm m^2)
# C : differential depletion capacitance per area of the gate at VG (F/m^2)
# mu: mobility, Ec: critical field, VB: breakdown voltage, VG: gate reverse bias
# The layer has a triangular field at breakdown; built-in potential is neglected.
# All internal quantities are SI; printed values use device engineers' units.
import numpy as np
from scipy.constants import e as q, k as kB, epsilon_0, hbar, m_e
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq, minimize_scalar

T = 300.0
Vt = kB * T / q


def figure_formula(mu, Ec, VB, VG):
    return mu * Ec**2 * np.sqrt(VG) / (2 * VB**1.5)


def blocking_layer(eps, Ec, VB):
    """Find doping and depletion width by integrating Poisson's equation."""
    def integrate(N):
        def edge(x, y):
            return y[0]
        edge.terminal = True
        s = solve_ivp(lambda x, y: [-q * N / eps, y[0]], (0, 5e-3),
                      [Ec, 0.0], events=edge, rtol=1e-9, atol=1e-6)
        return s.t_events[0][0], s.y_events[0][0][1]
    logN = brentq(lambda u: integrate(10**u)[1] - VB, 20, 24, xtol=1e-11)
    N = 10**logN
    return N, integrate(N)[0]


def gate_charge(eps, N, V, points=2000):
    """Charge per area from nonlinear Poisson with mobile electrons."""
    curvature = q * N / eps
    debye = np.sqrt(Vt / curvature)
    edge = np.sqrt(2 * V / curvature)
    x = np.linspace(0, edge + 15 * debye, points + 1)
    h = x[1]
    phi = np.where(x < edge, -0.5 * curvature * (edge - x)**2, 0.0)
    phi[0], phi[-1] = -V, 0.0
    for _ in range(200):
        electrons = np.exp(phi[1:-1] / Vt)
        residual = ((phi[:-2] - 2 * phi[1:-1] + phi[2:]) / h**2
                    - curvature * (electrons - 1))
        band = np.ones((3, points - 1)) / h**2
        band[1] = -2 / h**2 - curvature * electrons / Vt
        change = solve_banded((1, 1), band, -residual)
        phi[1:-1] += change
        if np.max(np.abs(change)) < 1e-8:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    field = (phi[1] - phi[0]) / h + 0.5 * h * curvature
    return eps * field


def gate_capacitance(eps, N, V):
    dV = 0.05
    return (gate_charge(eps, N, V + dV) - gate_charge(eps, N, V - dV)) / (2 * dV)


# Three unlike parameter sets: relative permittivity, mu, Ec, VB, VG.
cases = [(9.7, 0.09, 2.5e8, 1200.0, 10.0),
         (11.7, 0.13, 3.0e7, 100.0, 5.0),
         (9.0, 0.12, 3.3e8, 650.0, 20.0)]
numeric_ratios = []
for er, m, field, vb, vg in cases:
    ep = er * epsilon_0
    dop, width = blocking_layer(ep, field, vb)
    res = width / (q * m * dop)
    cap = gate_capacitance(ep, dop, vg)
    assert abs(width * field / (2 * vb) - 1) < 1e-6
    assert abs(dop * 2 * q * vb / (ep * field**2) - 1) < 1e-6
    assert abs(res * ep * m * field**3 / (4 * vb**2) - 1) < 1e-6
    # Mobile electrons shift the effective voltage by Vt, below 1 percent here.
    assert abs(cap * 2 * np.sqrt(vb * vg) / (ep * field) - 1) < 5e-3
    ratio = 1 / (res * cap) / figure_formula(m, field, vb, vg)
    assert abs(ratio - 1) < 5e-3
    assert abs(ratio / np.sqrt(1 - Vt / vg) - 1) < 5e-4
    numeric_ratios.append(ratio)

# Worked example: rough typical values in the regime of 4H-SiC.
eps_r, mu, Ec, VB, VG = cases[0]
eps = eps_r * epsilon_0
N, W = blocking_layer(eps, Ec, VB)
R = W / (q * mu * N)
C = np.sqrt(q * eps * N / (2 * VG))
xG = eps / C
fB = figure_formula(mu, Ec, VB, VG)
tau = eps / (q * mu * N)
assert abs(fB * tau / np.sqrt(VG / VB) - 1) < 1e-6

# Energy of a full charge-discharge cycle, scaled by final charge times VG.
# The scaled charge u produces the scaled junction voltage u^2.
charge = solve_ivp(lambda t, y: [1 - y[0]**2, (1 - y[0]**2)**2],
                   (0, 20), [0, 0], rtol=1e-9, atol=1e-11)
discharge = solve_ivp(lambda t, y: [-y[0]**2, y[0]**4],
                      (0, 1000), [1, 0], rtol=1e-9, atol=1e-11)
loss_charge, loss_discharge = charge.y[1, -1], discharge.y[1, -1]
assert abs(loss_charge - 2 / 3) < 1e-5
assert abs(loss_discharge - 1 / 3) < 1e-5

# Best area for conduction plus gate-drive loss, using the Poisson charge.
current, frequency = 10.0, 1e6
Q_numeric = gate_charge(eps, N, VG)


def total_loss(log_area):
    area = np.exp(log_area)
    return current**2 * R / area + Q_numeric * VG * frequency * area


best = minimize_scalar(total_loss, bounds=(np.log(1e-7), np.log(1e-2)),
                       method="bounded", options={"xatol": 1e-8})
P_min = 2 * current * VG * np.sqrt(2 * frequency / fB)
A_best = current / VG * np.sqrt(R / (2 * C * frequency))
assert abs(best.fun / P_min - 1) < 3e-3
assert abs(np.exp(best.x) / A_best - 1) < 3e-3


# Punch-through layers: find doping from the blocking voltage numerically.
def punch_through(w):
    thickness = w * VB / Ec

    def excess(dop):
        return quad(lambda s: thickness * (Ec - q * dop * thickness * s / eps),
                    0, 1)[0] - VB
    dop = brentq(excess, 0, eps * Ec / (q * thickness))
    r = thickness / (q * mu * dop)
    return r / R, r * np.sqrt(q * eps * dop / (2 * VG)) * fB


best_R = minimize_scalar(lambda w: punch_through(w)[0], bounds=(1.05, 1.95),
                         method="bounded", options={"xatol": 1e-7})
best_RC = minimize_scalar(lambda w: punch_through(w)[1], bounds=(1.05, 1.95),
                          method="bounded", options={"xatol": 1e-7})
assert abs(best_R.fun - 27 / 32) < 1e-5 and abs(best_R.x - 1.5) < 1e-3
assert abs(1 / best_RC.fun - 3 * np.sqrt(3) / 4) < 1e-5
assert abs(best_RC.x - 4 / 3) < 1e-3


# Avalanche law alpha proportional to E^7, calibrated at the example's VB.
def ionization(field, voltage):
    width = 2 * voltage / field
    return width * quad(lambda s: (field * (1 - s) / Ec)**7, 0, 1)[0]


V_high = 2 * VB
target = ionization(Ec, VB)
Ec_high = brentq(lambda F: ionization(F, V_high) / target - 1, 0.3 * Ec, 2 * Ec)
f_constant = figure_formula(mu, Ec, V_high, VG)
f_avalanche = figure_formula(mu, Ec_high, V_high, VG)
assert abs(np.log(Ec_high / Ec) / np.log(2) + 1 / 6) < 1e-6
assert abs(np.log(f_avalanche / fB) / np.log(2) + 11 / 6) < 1e-6

# Neglected effects, with rough typical inputs.
gap, Nc, Nv, Na = 3.2, 1.7e25, 2.5e25, 1e25
donor_depth, acceptor_depth = 0.07, 0.20


def free_carriers(dopants, band_density, degeneracy, depth):
    K = band_density / degeneracy * np.exp(-depth / Vt)
    return (-K + np.sqrt(K**2 + 4 * K * dopants)) / 2


n_free = free_carriers(N, Nc, 2, donor_depth)
p_free = free_carriers(Na, Nv, 4, acceptor_depth)
Vbi = gap - Vt * (np.log(Nc / n_free) + np.log(Nv / p_free))
factor_bi = np.sqrt((VG + Vbi) / VG)
T_hot, mobility_power, anisotropy = 425.0, 2.4, 0.8
factor_hot = (T_hot / T)**(-mobility_power)
sub_thickness, sub_resistivity = 100e-6, 2e-4
R_sub = sub_thickness * sub_resistivity
channel_length, open_fraction = 2e-6, 0.5
R_channel = channel_length / (q * mu * N * open_fraction)
R_real = (R + R_channel) / factor_hot + R_sub
f_real = fB * R / R_real * factor_bi
v_sat = 2e5
transit = W / v_sat
drift_speed = current / A_best / (q * N)
Q_gate, Q_drain = 2 * C * VG, q * N * W
assert abs(Q_drain / Q_gate / np.sqrt(VB / VG) - 1) < 1e-6
mass = 0.4 * m_e
Eg = gap * q
# Symmetric two-band decay constant integrated across the gap.
action = 2 * quad(lambda s: np.sqrt(2 * mass / Eg) / hbar
                  * np.sqrt(max(0.25 - s**2, 0.0)) * Eg**2 / (q * Ec),
                  -0.5, 0.5)[0]
closed_action = np.pi * np.sqrt(mass) * Eg**1.5 / (2 * np.sqrt(2) * hbar * q * Ec)
assert abs(action / closed_action - 1) < 1e-5

print(f"Relative permittivity: {eps_r:.1f}; temperature: {T:.0f} K")
print(f"Mobility: {mu*1e4:.0f} cm2/Vs")
print(f"Critical field: {Ec/1e8:.2f} MV/cm")
print(f"Breakdown voltage: {VB:.0f} V; gate bias: {VG:.0f} V")
print(f"Doping: {N/1e6:.4e} cm^-3")
print(f"Drift thickness: {W*1e6:.3f} um")
print(f"Drift resistance: {R*1e7:.4f} mohm cm2")
print(f"Gate depletion width: {xG*1e6:.4f} um")
print(f"Gate capacitance: {C*1e5:.4f} nF/cm2")
print(f"RC time: {R*C*1e12:.4f} ps")
print(f"Figure of merit: {fB:.4e} s^-1")
print(f"Corner frequency: {fB/(2*np.pi)/1e9:.3f} GHz")
print(f"Dielectric relaxation time: {tau*1e12:.4f} ps")
for i, r in enumerate(numeric_ratios, 1):
    c = cases[i - 1]
    print(f"Case {i}: eps_r {c[0]}, mu {c[1]*1e4:.0f} cm2/Vs, Ec {c[2]/1e8:.2f} MV/cm")
    print(f"  VB {c[3]:.0f} V, VG {c[4]:.0f} V; numeric/formula: {r:.6f}")
print(f"Charging, discharging loss / (Q VG): {loss_charge:.5f}, {loss_discharge:.5f}")
print(f"Loss example: {current:.0f} A rms, {frequency/1e6:.0f} MHz")
print(f"Best area: {A_best*1e4:.4f} cm2; minimum loss: {P_min:.4f} W")
print(f"Numeric minimum loss: {best.fun:.4f} W")
print(f"Punch-through least R / triangular R: {best_R.fun:.5f}")
print(f"Punch-through best figure / fB: {1/best_RC.fun:.5f}")
print(f"Thickness for least R, best figure: {best_R.x*VB/Ec*1e6:.3f}, {best_RC.x*VB/Ec*1e6:.3f} um")
print(f"Avalanche Ec at {V_high:.0f} V: {Ec_high/1e8:.4f} MV/cm")
print(f"Figure there, fixed Ec: {f_constant:.4e} s^-1")
print(f"Figure there, avalanche Ec: {f_avalanche:.4e} s^-1")
print(f"Rough gap: {gap:.1f} eV; Nc, Nv: {Nc/1e6:.1e}, {Nv/1e6:.1e} cm^-3")
print(f"Rough gate acceptor density: {Na/1e6:.1e} cm^-3")
print(f"Rough donor, acceptor depths: {donor_depth:.2f}, {acceptor_depth:.2f} eV")
print(f"Built-in potential: {Vbi:.3f} V; figure factor: {factor_bi:.4f}")
print(f"Free electrons / donors: {n_free/N:.4f}; donors / Nc: {N/Nc:.2e}")
print(f"Hot case: {T_hot:.0f} K; mobility power: -{mobility_power:.1f}")
print(f"Hot mobility factor: {factor_hot:.4f}")
print(f"Rough transverse/axial mobility: {anisotropy:.2f}; figure: {anisotropy*fB:.4e} s^-1")
print(f"Substrate: {sub_thickness*1e6:.0f} um, {sub_resistivity*1e5:.0f} mohm cm")
print(f"Substrate resistance: {R_sub*1e7:.4f} mohm cm2")
print(f"Channel: {channel_length*1e6:.1f} um long, open fraction {open_fraction:.2f}")
print(f"Channel resistance: {R_channel*1e7:.4f} mohm cm2")
print(f"Combined hot resistance: {R_real*1e7:.4f} mohm cm2")
print(f"Combined figure: {f_real:.4e} s^-1; ratio to ideal: {f_real/fB:.4f}")
print(f"Gate, full drain charge: {Q_gate*100:.4f}, {Q_drain*100:.4f} uC/cm2")
print(f"Drain/gate charge ratio: {Q_drain/Q_gate:.3f}")
print(f"Rough saturation velocity: {v_sat*100:.1e} cm/s")
print(f"Saturated transit time: {transit*1e12:.2f} ps")
print(f"On-state drift/saturation velocity: {drift_speed/v_sat:.3e}")
print(f"Rough tunnelling mass: {mass/m_e:.2f} electron masses")
print(f"Interband tunnelling exponent: {action:.2f}; log10 probability: {-action/np.log(10):.2f}")
print("every check passed")
```

Printed output:

```
Relative permittivity: 9.7; temperature: 300 K
Mobility: 900 cm2/Vs
Critical field: 2.50 MV/cm
Breakdown voltage: 1200 V; gate bias: 10 V
Doping: 1.3960e+16 cm^-3
Drift thickness: 9.600 um
Drift resistance: 0.4769 mohm cm2
Gate depletion width: 0.8764 um
Gate capacitance: 9.8003 nF/cm2
RC time: 4.6739 ps
Figure of merit: 2.1395e+11 s^-1
Corner frequency: 34.052 GHz
Dielectric relaxation time: 0.4267 ps
Case 1: eps_r 9.7, mu 900 cm2/Vs, Ec 2.50 MV/cm
  VB 1200 V, VG 10 V; numeric/formula: 0.998703
Case 2: eps_r 11.7, mu 1300 cm2/Vs, Ec 0.30 MV/cm
  VB 100 V, VG 5 V; numeric/formula: 0.997399
Case 3: eps_r 9.0, mu 1200 cm2/Vs, Ec 3.30 MV/cm
  VB 650 V, VG 20 V; numeric/formula: 0.999353
Charging, discharging loss / (Q VG): 0.66667, 0.33333
Loss example: 10 A rms, 1 MHz
Best area: 0.1560 cm2; minimum loss: 0.6115 W
Numeric minimum loss: 0.6111 W
Punch-through least R / triangular R: 0.84375
Punch-through best figure / fB: 1.29904
Thickness for least R, best figure: 7.200, 6.400 um
Avalanche Ec at 2400 V: 2.2272 MV/cm
Figure there, fixed Ec: 7.5644e+10 s^-1
Figure there, avalanche Ec: 6.0039e+10 s^-1
Rough gap: 3.2 eV; Nc, Nv: 1.7e+19, 2.5e+19 cm^-3
Rough gate acceptor density: 1.0e+19 cm^-3
Rough donor, acceptor depths: 0.07, 0.20 eV
Built-in potential: 2.886 V; figure factor: 1.1352
Free electrons / donors: 0.9765; donors / Nc: 8.21e-04
Hot case: 425 K; mobility power: -2.4
Hot mobility factor: 0.4335
Rough transverse/axial mobility: 0.80; figure: 1.7116e+11 s^-1
Substrate: 100 um, 20 mohm cm
Substrate resistance: 0.2000 mohm cm2
Channel: 2.0 um long, open fraction 0.50
Channel resistance: 0.1987 mohm cm2
Combined hot resistance: 1.7587 mohm cm2
Combined figure: 6.5862e+10 s^-1; ratio to ideal: 0.3078
Gate, full drain charge: 0.1960, 2.1471 uC/cm2
Drain/gate charge ratio: 10.954
Rough saturation velocity: 2.0e+07 cm/s
Saturated transit time: 48.00 ps
On-state drift/saturation velocity: 1.433e-03
Rough tunnelling mass: 0.40 electron masses
Interband tunnelling exponent: 58.27; log10 probability: -25.31
every check passed
```
